# Kohler's variational mobility for a two-dimensional channel with inelastic phonons: test program

```python
"""Kohler variational mobility of a 2D channel with inelastic optical phonons.

Result under test: with tau(E) expanded in N polynomials, sigma_N = b.A^-1.b
(A = symmetric collision matrix, b = drive vector) rises with N and stays
below the exact conductivity of the model. The exact value is found without
a polynomial basis, from ladders of energies separated by one phonon energy.
A jump of tau at the phonon energy makes the deficit fall only as N^(-1/2).
Atomic units inside: E energy, k wavevector, q phonon wavevector, tau response
time, f Fermi function, U(q) = area * |electron-phonon matrix element|^2.
Parameters are rough values in the regime of monolayer MoS2.
"""
import numpy as np
from scipy.constants import physical_constants as pc, e, hbar, m_e
from scipy.special import expit, eval_genlaguerre

HA_EV = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0]
T_AU = pc["atomic unit of time"][0]
V_AU = pc["atomic unit of velocity"][0]
F_AU = pc["atomic unit of electric field"][0]
KB_EV = pc["Boltzmann constant in eV/K"][0]
NM = 1e-9 / BOHR
MU_CM = e * T_AU / m_e * 1e4          # mobility unit in cm2/Vs
PER_PS = 1e-12 / T_AU                # rate unit in 1/ps

# Chosen inputs, in laboratory units
MASS, DEG = 0.5, 4
W0_EV, DAC_EV, D0_EV_NM = 0.05, 3.0, 30.0
RHO_SI, VS_SI = 3e-6, 6500.0
GF_EV, CELL_NM2, R0_NM = 0.3, 0.09, 4.0
TEMP, DENS = 300.0, 1e12
GAP_EV, IMP_CM2 = 2.0, 1e10

W0 = W0_EV / HA_EV
DAC = DAC_EV / HA_EV
RHO = RHO_SI * BOHR**2 / m_e
VS = VS_SI / V_AU
R0 = R0_NM * NM
U_POLAR = (GF_EV / HA_EV)**2 * CELL_NM2 * NM**2
U_NONPOLAR = (D0_EV_NM / HA_EV / NM)**2 / (2 * RHO * W0)
ANGLES = (np.arange(1024) + 0.5) * np.pi / 1024
COS = np.cos(ANGLES)


def panels(count, nodes):
    """Gauss-Legendre nodes on energy panels of width W0."""
    x, w = np.polynomial.legendre.leggauss(nodes)
    energy = W0 * (np.arange(count)[:, None] + (x + 1) / 2)
    return energy.ravel(), np.tile(w * W0 / 2, count)


class Channel:
    def __init__(self, temp=TEMP, dens=DENS, polar=U_POLAR,
                 screened=False, impurities=0.0):
        self.kt = KB_EV * temp / HA_EV
        self.n = dens * 1e4 * BOHR**2
        self.eta = np.log(np.expm1(2*np.pi*self.n / (DEG*MASS*self.kt)))
        self.nph = 1 / np.expm1(W0 / self.kt)
        self.chi = DEG * MASS / (2*np.pi) * expit(self.eta)
        self.polar, self.screened = polar, screened
        self.nimp = impurities * 1e4 * BOHR**2
        self.gac = MASS * DAC**2 * self.kt / (RHO * VS**2)

    def occ(self, en):
        return expit(self.eta - en / self.kt)

    def hole(self, en):
        return expit(en / self.kt - self.eta)

    def weight(self, en):
        """Transport weight (g/2pi) E (-df/dE)."""
        return DEG/(2*np.pi) * en * self.occ(en) * self.hole(en) / self.kt

    def coupling(self, q):
        if self.screened:
            form = q / (q * (1 + R0*q) + 2*np.pi*self.chi)
        else:
            form = 1 / (1 + R0*q)
        return U_NONPOLAR + self.polar * form**2

    def elastic(self, en):
        rate = np.full(np.shape(en), self.gac)
        if self.nimp > 0:
            q = 2*np.sqrt(2*MASS*en)[..., None] * np.sin(ANGLES/2)
            pot = 2*np.pi / (q * (1 + R0*q) + 2*np.pi*self.chi)
            rate = rate + MASS*self.nimp*np.mean(pot**2*(1 - COS), axis=-1)
        return rate

    def moments(self, e1, e2):
        """Angular means of U and of U*cos(angle)."""
        q2 = 2*MASS*((e1 + e2)[:, None] - 2*np.sqrt(e1*e2)[:, None]*COS)
        u = self.coupling(np.sqrt(q2))
        return u.mean(axis=1), (u * COS).mean(axis=1)

    def collide(self, en, basis, spontaneous=1.0):
        """Golden-rule collision operator acting on each basis function."""
        p = basis(en)
        out = self.elastic(en) * p
        for sign, number in ((1, self.nph), (-1, self.nph + spontaneous)):
            ok = en + sign*W0 > 0
            ei = en[ok]
            ef = ei + sign*W0
            u0, u1 = self.moments(ei, ef)
            rate = MASS * number * self.hole(ef) / self.hole(ei)
            out[:, ok] += rate*(u0*p[:, ok] - np.sqrt(ef/ei)*u1*basis(ef))
        return out

    def matrix(self, basis, count=60, nodes=16):
        """Symmetric collision matrix and drive vector."""
        en, w = panels(count, nodes)
        p, p2 = basis(en), basis(en + W0)
        u0, u1 = self.moments(en, en + W0)
        wt = w * self.weight(en)
        mat = (p * (wt * self.elastic(en))) @ p.T
        c = w*DEG/(2*np.pi*self.kt)*MASS*self.nph
        c = c * self.occ(en) * self.hole(en + W0)
        cross = (p * (c*np.sqrt(en*(en + W0))*u1)) @ p2.T
        mat += (p*(c*u0*en)) @ p.T + (p2*(c*u0*(en + W0))) @ p2.T
        return mat - cross - cross.T, p @ wt

    def ladder(self, levels=30, nodes=24):
        """Basis-free solution; returns sigma, sigma without in-scattering,
        energies, tau and current contributions."""
        x, w = np.polynomial.legendre.leggauss(nodes)
        en = W0*((x[:, None] + 1)/2 + np.arange(levels))
        u0, u1 = self.moments(en.ravel(), en.ravel() + W0)
        u0, u1 = u0.reshape(en.shape), u1.reshape(en.shape)
        lo, hi = en[:, :-1], en[:, 1:]
        up = MASS*self.nph*self.hole(en + W0)/self.hole(en)
        down = MASS*(self.nph + 1)*self.hole(lo)/self.hole(hi)
        diag = self.elastic(en) + up*u0
        diag[:, 1:] += down*u0[:, :-1]
        op = np.zeros((nodes, levels, levels))
        j = np.arange(levels)
        op[:, j, j] = diag
        op[:, j[:-1], j[1:]] = -up[:, :-1]*u1[:, :-1]*np.sqrt(hi/lo)
        op[:, j[1:], j[:-1]] = -down*u1[:, :-1]*np.sqrt(lo/hi)
        tau = np.linalg.solve(op, np.ones((nodes, levels, 1)))[..., 0]
        wt = self.weight(en) * w[:, None] * W0/2
        return (wt*tau).sum(), (wt/diag).sum(), en, tau, wt*tau

    def mobility(self):
        return self.ladder()[0] / self.n * MU_CM


def laguerre(size, kt):
    return lambda en: np.array([eval_genlaguerre(i, 1, en/kt)/np.sqrt(i + 1)
                                for i in range(size)])


def kohler(mat, drive):
    return drive @ np.linalg.solve(mat, drive)


def scaled_condition(mat):
    d = np.sqrt(np.diag(mat))
    return np.linalg.cond(mat / np.outer(d, d))


def plane(kmax):
    line = np.linspace(-kmax, kmax, 1601)
    kx, ky = np.meshgrid(line, line)
    return kx, ky, (line[1] - line[0])**2


def delta(x, width):
    return np.exp(-0.5*(x/width)**2) / (width*np.sqrt(2*np.pi))


ch = Channel()
NMAX, NBIG = 16, 100
basis = laguerre(NMAX, ch.kt)
A, b = ch.matrix(basis)
assert abs(b[0]*MASS/ch.n - 1) < 1e-9

# Symmetry from raw golden-rule rates, on a different quadrature
en_raw, w_raw = panels(60, 20)
wt_raw = w_raw * ch.weight(en_raw)
Lp = ch.collide(en_raw, basis)
raw = (basis(en_raw) * wt_raw) @ Lp.T
asym = np.abs(raw - raw.T).max() / np.abs(raw).max()
mismatch = np.abs(raw - A).max() / np.abs(A).max()
bad = (basis(en_raw)*wt_raw) @ ch.collide(en_raw, basis, 0.0).T
asym_bad = np.abs(bad - bad.T).max() / np.abs(bad).max()
assert asym < 1e-8 and mismatch < 1e-8
assert asym_bad > 1e-3
assert np.linalg.eigvalsh(A).min() > 0

# Angular reduction against a Cartesian sum over final states
E_test = 1.7*W0
k_test = np.sqrt(2*MASS*E_test)
kx, ky, cell = plane(np.sqrt(2*MASS*2.85*W0))
E_fin = (kx**2 + ky**2) / (2*MASS)
q = np.hypot(kx - k_test, ky)
trial = lambda en: 1 + en/ch.kt
width = 0.01*W0
rates = (ch.nph*delta(E_fin - E_test - W0, width)
         + (ch.nph + 1)*delta(E_fin - E_test + W0, width))
change = trial(E_test) - kx/k_test*trial(E_fin)
brute = (ch.coupling(q)*rates*ch.hole(E_fin)/ch.hole(E_test)*change).sum()
brute *= cell / (2*np.pi)
one = np.array([E_test])
reduced = ch.collide(one, lambda en: trial(en)[None, :])[0, 0]
reduced -= ch.gac*trial(E_test)
angular_error = abs(brute/reduced - 1)
assert angular_error < 1e-3

# Quasi-elastic acoustic rate against inelastic acoustic phonons
E_ac = 2*ch.kt
k_ac = np.sqrt(2*MASS*E_ac)
kx, ky, cell = plane(np.sqrt(2*MASS*2.6*ch.kt))
E_fin = (kx**2 + ky**2) / (2*MASS)
q = np.hypot(kx - k_ac, ky) + 1e-12
n_q = 1 / np.expm1(VS*q/ch.kt)
rates = (n_q*delta(E_fin - E_ac - VS*q, 0.02*ch.kt)
         + (n_q + 1)*delta(E_fin - E_ac + VS*q, 0.02*ch.kt))
rates *= DAC**2*q/(2*RHO*VS) * ch.hole(E_fin)/ch.hole(E_ac)
ac_ratio = (rates*(1 - kx/k_ac)).sum()*cell/(2*np.pi)/ch.gac
ac_quantum = 2*k_ac*VS/ch.kt
# The neglected terms are of second order in phonon energy over kT
assert abs(ac_ratio - 1) < ac_quantum**2

# Ladder against a closed form for isotropic coupling at low density
iso = Channel(dens=1e6, polar=0.0)
x0 = W0/iso.kt
slow = 1/(iso.gac + MASS*U_NONPOLAR*iso.nph)
fast = 1/(iso.gac + MASS*U_NONPOLAR*(2*iso.nph + 1))
tail = (1 + x0)*np.exp(-x0)
closed = (slow*(1 - tail) + fast*tail)/MASS*MU_CM
assert abs(iso.mobility()/closed - 1) < 1e-6

# Small bases: convergence from below, with a residual bound from above
exact, no_in, en_l, tau_l, share = ch.ladder()
assert abs(ch.ladder(36, 16)[0]/exact - 1) < 1e-7
assert no_in < exact
lower, upper = [], []
for size in range(1, NMAX + 1):
    coef = np.linalg.solve(A[:size, :size], b[:size])
    lower.append(b[:size] @ coef)
    residual = 1 - coef @ Lp[:size]
    upper.append(lower[-1] + (wt_raw*residual**2).sum()/ch.gac)
lower, upper = np.array(lower), np.array(upper)
assert np.all(np.diff(lower) > -1e-11*exact)
assert np.all(lower < exact*(1 + 1e-8))
assert np.all(upper > exact*(1 - 1e-8))

# Large basis: high polynomials reach far up in energy, so more panels
A_big, b_big = ch.matrix(laguerre(NBIG, ch.kt), 250, 24)
big = np.array([kohler(A_big[:s, :s], b_big[:s])
                for s in range(1, NBIG + 1)])
assert np.abs(big[:NMAX]/lower - 1).max() < 1e-7
assert np.all(np.diff(big) > -1e-11*exact)
assert np.all(big < exact*(1 + 1e-8))
deficit = 1 - big/exact
assert deficit[-1] < 0.02
# A step gives N^(-1/2): four times the basis, about half the deficit
halving = deficit[99]/deficit[24]
assert 0.35 < halving < 0.65

# Cause of slow convergence: one step function against one polynomial
lag8 = laguerre(8, ch.kt)
with_step = lambda en: np.vstack([lag8(en), (en > W0).astype(float)])
deficit_step = 1 - kohler(*ch.matrix(with_step))/exact
deficit_poly = deficit[8]
assert -1e-8 < deficit_step < 0.5*deficit_poly

# Same span, different conditioning
mono = lambda en: np.array([(en/ch.kt)**i for i in range(10)])
Am, bm = ch.matrix(mono)
assert abs(kohler(Am[:6, :6], bm[:6])/lower[5] - 1) < 1e-8
cond_mono, cond_lag = scaled_condition(Am), scaled_condition(A[:10, :10])
assert cond_mono > 100*cond_lag

to_mu = MU_CM / ch.n
mu_exact = exact*to_mu
mean_time = exact*MASS/ch.n
v_th = np.sqrt(2*ch.kt/MASS)
heat_field = ch.kt/(v_th*mean_time)*F_AU/1e8
beta, rate_mat = b/b[0], A/b[0]*PER_PS

print(f"mass {MASS} m_e; spin-valley degeneracy {DEG}")
print(f"temperature {TEMP:.0f} K; density {DENS:.1e} cm^-2")
print(f"optical phonon {W0_EV} eV; acoustic potential {DAC_EV} eV")
print(f"optical deformation potential {D0_EV_NM} eV/nm")
print(f"sheet mass {RHO_SI:.1e} kg/m2; sound speed {VS_SI:.0f} m/s")
print(f"polar coupling {GF_EV} eV; cell {CELL_NM2} nm2; r0 {R0_NM} nm")
print(f"kT {ch.kt*HA_EV:.5f} eV; phonon number {ch.nph:.4f}")
print(f"Fermi level/kT from band edge {ch.eta:.4f}")
print(f"acoustic rate {ch.gac*PER_PS:.4f} 1/ps")
print(f"nonpolar rate unit m*U {MASS*U_NONPOLAR*PER_PS:.4f} 1/ps")
print(f"polar rate unit m*U at q=0 {MASS*U_POLAR*PER_PS:.4f} 1/ps")
print(f"b1/b0 {beta[1]:.6f}")
print(f"A00/b0 {rate_mat[0,0]:.5f} 1/ps; A01/b0 {rate_mat[0,1]:.5f} 1/ps")
print(f"A11/b0 {rate_mat[1,1]:.5f} 1/ps")
print(f"e/m times 1 ps {MU_CM*PER_PS/MASS:.2f} cm2/Vs")
print(f"relative asymmetry, correct rates {asym:.1e}")
print(f"relative asymmetry, wrong emission {asym_bad:.3f}")
print(f"raw versus symmetric matrix {mismatch:.1e}")
print(f"Cartesian versus angular operator {angular_error:.1e}")
print("N, mobility, upper bound (cm2/Vs), deficit (%)")
for size in (1, 2, 3, 4, 6, 8, 12, 16):
    i = size - 1
    print(f"{size:2d} {lower[i]*to_mu:.3f} {upper[i]*to_mu:.3f}"
          f" {100*deficit[i]:.4f}")
for size in (25, 50, 100):
    print(f"N={size}: mobility {big[size-1]*to_mu:.3f} cm2/Vs,"
          f" deficit {100*deficit[size-1]:.4f} %")
print(f"deficit ratio, N=100 to N=25: {halving:.3f}")
print(f"ladder mobility {mu_exact:.3f} cm2/Vs")
print(f"ladder sheet conductance {exact*e**2/hbar*1e6:.3f} uS")
print(f"mobility without in-scattering {no_in*to_mu:.3f} cm2/Vs")
print(f"tau near E=0: {tau_l[0,0]/PER_PS:.4f} ps")
print(f"tau just below phonon energy {tau_l[-1,0]/PER_PS:.4f} ps")
print(f"tau just above phonon energy {tau_l[0,1]/PER_PS:.4f} ps")
print(f"deficit, 9 polynomials {100*deficit_poly:.4f} %")
print(f"deficit, 8 polynomials + step {100*deficit_step:.4f} %")
print(f"condition number N=10: monomials {cond_mono:.1e}")
print(f"condition number N=10: Laguerre {cond_lag:.2f}")
print(f"closed-form isotropic test mobility {closed:.3f} cm2/Vs")
print(f"low-density mobility {Channel(dens=1e8).mobility():.1f} cm2/Vs")
print(f"mobility at 400 K {Channel(temp=400).mobility():.1f} cm2/Vs")
print(f"static long-wavelength screening: {Channel(screened=True).mobility():.1f} cm2/Vs")
print(f"with {IMP_CM2:.0e} cm^-2 charged impurities (Born, far too low):"
      f" {Channel(impurities=IMP_CM2).mobility():.1f} cm2/Vs")
print(f"acoustic rate, inelastic/elastic at E=2kT {ac_ratio:.4f}")
print(f"largest acoustic quantum/kT at E=2kT {ac_quantum:.3f}")
print(f"nonparabolic mass rise at 2kT, gap {GAP_EV} eV:"
      f" {100*4*ch.kt*HA_EV/GAP_EV:.1f} %")
for offset in (0.1, 0.2):
    part = share[en_l > offset/HA_EV - W0].sum()/exact
    print(f"current able to reach valley at {offset} eV: {100*part:.1f} %")
print(f"mean response time {mean_time/PER_PS:.4f} ps")
print(f"hbar/(mean response time * kT) {1/(mean_time*ch.kt):.3f}")
print(f"field giving kT per free path {heat_field:.4f} MV/cm")
print("ALL CHECKS PASSED")
```

Output:

```
mass 0.5 m_e; spin-valley degeneracy 4
temperature 300 K; density 1.0e+12 cm^-2
optical phonon 0.05 eV; acoustic potential 3.0 eV
optical deformation potential 30.0 eV/nm
sheet mass 3.0e-06 kg/m2; sound speed 6500 m/s
polar coupling 0.3 eV; cell 0.09 nm2; r0 4.0 nm
kT 0.02585 eV; phonon number 0.1690
Fermi level/kT from band edge -2.3328
acoustic rate 2.9319 1/ps
nonpolar rate unit m*U 2.0759 1/ps
polar rate unit m*U at q=0 80.7488 1/ps
b1/b0 -0.033076
A00/b0 5.88469 1/ps; A01/b0 -2.00281 1/ps
A11/b0 7.47886 1/ps
e/m times 1 ps 3517.64 cm2/Vs
relative asymmetry, correct rates 1.7e-16
relative asymmetry, wrong emission 0.154
raw versus symmetric matrix 3.7e-15
Cartesian versus angular operator 2.0e-05
N, mobility, upper bound (cm2/Vs), deficit (%)
 1 597.761 874.637 16.9330
 2 646.620 854.995 10.1433
 3 673.725 793.655 6.3768
 4 678.850 769.257 5.6646
 6 680.417 773.633 5.4468
 8 687.612 770.081 4.4470
12 691.585 756.609 3.8949
16 695.887 756.589 3.2970
N=25: mobility 700.575 cm2/Vs, deficit 2.6456 %
N=50: mobility 707.077 cm2/Vs, deficit 1.7420 %
N=100: mobility 710.745 cm2/Vs, deficit 1.2324 %
deficit ratio, N=100 to N=25: 0.466
ladder mobility 719.613 cm2/Vs
ladder sheet conductance 115.295 uS
mobility without in-scattering 639.810 cm2/Vs
tau near E=0: 0.2567 ps
tau just below phonon energy 0.2744 ps
tau just above phonon energy 0.0964 ps
deficit, 9 polynomials 4.0881 %
deficit, 8 polynomials + step 0.1264 %
condition number N=10: monomials 3.4e+08
condition number N=10: Laguerre 2.98
closed-form isotropic test mobility 878.388 cm2/Vs
low-density mobility 727.2 cm2/Vs
mobility at 400 K 482.2 cm2/Vs
static long-wavelength screening: 794.9 cm2/Vs
with 1e+10 cm^-2 charged impurities (Born, far too low): 563.6 cm2/Vs
acoustic rate, inelastic/elastic at E=2kT 0.9949
largest acoustic quantum/kT at E=2kT 0.273
nonparabolic mass rise at 2kT, gap 2.0 eV: 5.2 %
current able to reach valley at 0.1 eV: 26.4 %
current able to reach valley at 0.2 eV: 1.4 %
mean response time 0.2046 ps
hbar/(mean response time * kT) 0.124
field giving kT per free path 0.0094 MV/cm
ALL CHECKS PASSED
```
